**Circular exciton strengths and the magneto-optics of a film**

The program tests the formula $\epsilon_{xy}=-i\zeta\sum_\lambda(f^+_\lambda-f^-_\lambda)/(E_\lambda^2-\zeta^2)$ and the Kerr and Faraday angles $\tfrac i2\ln(r_+/r_-)$ and $\tfrac i2\ln(t_+/t_-)$. Here $E_\lambda$ are exciton energies, $f^\pm_\lambda$ their circular strengths including $4\pi/V$, $\zeta=\omega+i\eta$ the complex frequency, and $r_\pm,t_\pm$ the film amplitudes. For a magnetic two-band lattice with electron-hole interaction, it asserts that the exciton sums agree with the directly solved Cartesian response, and that $\epsilon_{xy}$ changes sign when the magnetization is reversed. It also asserts that the interaction leaves the total circular imbalance unchanged, and that this total vanishes for zero Chern number. For the film, it compares the angles with ellipses traced from a Cartesian solution of Maxwell's equations, and asserts the first-order, thin, thick and index-matched formulas. For the 20 nm example at 1.90 eV, the output shows a Kerr rotation of −0.257° and a Faraday rotation of 0.296°. Substrate echoes, if they add incoherently, change the Kerr rotation to −0.182°, and a 5% strength imbalance in favour of the + exciton changes it to −0.538°.

## Numerical check

```python
# RESULT UNDER TEST
# For magnetization and light along z, fields exp(-i w t), z = w + i eta:
#   eps_xy = -i z sum_S (f_plus - f_minus) / (E_S^2 - z^2)
#   eps_xx = background + sum_S (f_plus + f_minus) E_S / (E_S^2 - z^2)
# f_plus, f_minus: exciton strengths (4 pi / volume included) for the fields
# (x + i y)/sqrt2 and (x - i y)/sqrt2; E_S: exciton energies.
# The circular modes see eps_xx +- i eps_xy. With film amplitudes r+-, t+-:
#   Kerr angle = (i/2) ln(r+/r-),  Faraday angle = (i/2) ln(t+/t-),
# whose real part is the rotation from x towards y about the fixed +z axis.
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, eigh, cholesky, solve

DEGREES = 180 / np.pi  # factor that also serves for complex angles


def exciton_tensor(z, energies, f_plus, f_minus, background):
    denominator = energies**2 - z**2
    xx = background + np.sum((f_plus + f_minus) * energies / denominator)
    xy = -1j * z * np.sum((f_plus - f_minus) / denominator)
    return xx, xy


# ---------- magnetic lattice model with electron-hole interaction ----------
def lattice_transitions(mass, mesh, reverse=False):
    """Gaps, band vectors and interband dipoles of a two-band square lattice."""
    sx = np.array([[0, 1], [1, 0]], complex)
    sy = np.array([[0, -1j], [1j, 0]])
    sz = np.diag([1.0, -1.0]).astype(complex)
    gaps, upper, lower, dipoles = [], [], [], []
    for kx in 2 * np.pi * np.arange(mesh) / mesh:
        for ky in 2 * np.pi * np.arange(mesh) / mesh:
            a, b = (-kx, -ky) if reverse else (kx, ky)
            h = (np.sin(a) * sx + np.sin(b) * sy
                 + (mass + np.cos(a) + np.cos(b)) * sz)
            slopes = [np.cos(a) * sx - np.sin(a) * sz,
                      np.cos(b) * sy - np.sin(b) * sz]
            if reverse:  # time reversal: H(k) becomes conj(H(-k))
                h = h.conj()
                slopes = [-m.conj() for m in slopes]
            e, u = np.linalg.eigh(h)
            gap = e[1] - e[0]
            gaps.append(gap)
            lower.append(u[:, 0])
            upper.append(u[:, 1])
            dipoles.append([1j * (u[:, 1].conj() @ m @ u[:, 0]) / gap
                            for m in slopes])
    return (np.array(gaps), np.array(upper), np.array(lower),
            np.array(dipoles).T)


def bse_matrix(gaps, c, v, screened, bare):
    n = len(gaps)
    cc, vc = c.conj(), v.conj()
    ein = lambda s, *ops: np.einsum(s, *ops, optimize=True)
    a = np.diag(gaps).astype(complex)
    a += ein('ka,ka,ab,qb,qb->kq', cc, v, bare, vc, c) / n
    a -= ein('ka,qa,ab,qb,kb->kq', cc, c, screened, vc, v) / n
    b = ein('ka,ka,ab,qb,qb->kq', cc, v, bare, cc, v) / n
    b -= ein('ka,qa,ab,qb,kb->kq', cc, v, screened, cc, v) / n
    assert np.allclose(a, a.conj().T) and np.allclose(b, b.T)
    return np.block([[a, b], [b.conj(), a.conj()]])


def driven_response(matrix, dip, z):
    """Cartesian susceptibility from the driven linear equations."""
    n = dip.shape[1]
    metric = np.diag(np.r_[np.ones(n), -np.ones(n)])
    p = np.hstack([dip, dip.conj()]).T
    return p.conj().T @ solve(matrix - z * metric, p) / n


def exciton_strengths(matrix, dip):
    n = dip.shape[1]
    metric = np.diag(np.r_[np.ones(n), -np.ones(n)])
    low = cholesky(matrix, lower=True)  # succeeds only for a stable state
    w, u = eigh(low.conj().T @ metric @ low)
    keep = w > 0
    assert keep.sum() == n
    vectors = solve(low.conj().T, u[:, keep]) * np.sqrt(w[keep])
    d = vectors.conj().T @ np.hstack([dip, dip.conj()]).T
    plus = abs(d[:, 0] + 1j * d[:, 1])**2 / (2 * n)
    minus = abs(d[:, 0] - 1j * d[:, 1])**2 / (2 * n)
    return w[keep], plus, minus


def dipole_imbalance(dip):
    plus = abs(dip[0] + 1j * dip[1])**2 / 2
    minus = abs(dip[0] - 1j * dip[1])**2 / 2
    return np.mean(plus - minus)


screened = np.array([[1.0, 1.5], [1.5, 1.0]])
bare = np.array([[0.4, 0.6], [0.6, 0.4]])
gaps, upper, lower, dip = lattice_transitions(3.0, 12)
matrix = bse_matrix(gaps, upper, lower, screened, bare)
lattice_e, lattice_p, lattice_m = exciton_strengths(matrix, dip)
for z_test in (1.2 + 0.1j, 3.0 + 0.2j, 6.0 + 0.3j):
    chi = driven_response(matrix, dip, z_test)
    size = abs(chi[0, 0])
    xx, xy = exciton_tensor(z_test, lattice_e, lattice_p, lattice_m, 0.0)
    assert abs(chi[0, 0] - chi[1, 1]) < 1e-8 * size
    assert abs(chi[0, 1] + chi[1, 0]) < 1e-8 * size
    assert abs(chi[0, 0] - xx) < 1e-8 * size
    assert abs(chi[0, 1] - xy) < 1e-8 * size
    assert abs(xy) > 1e-4 * size
    e_plus = np.array([1, 1j]) / np.sqrt(2)
    swapped = np.sum(lattice_p / (lattice_e - z_test)
                     + lattice_m / (lattice_e + z_test))
    assert abs(e_plus.conj() @ chi @ e_plus - swapped) < 1e-8 * size
chi_lattice = driven_response(matrix, dip, 3.0 + 0.2j)
rg, ru, rl, rd = lattice_transitions(3.0, 12, reverse=True)
chi_reversed = driven_response(bse_matrix(rg, ru, rl, screened, bare), rd,
                               3.0 + 0.2j)
assert abs(chi_reversed[0, 1] + chi_lattice[0, 1]) < 1e-9
assert abs(chi_reversed[0, 0] - chi_lattice[0, 0]) < 1e-9
assert lattice_e.min() < gaps.min()
sum_interacting = np.sum(lattice_p - lattice_m)
assert abs(sum_interacting - dipole_imbalance(dip)) < 1e-9
sum_trivial = dipole_imbalance(lattice_transitions(3.0, 40)[3])
sum_chern = dipole_imbalance(lattice_transitions(1.0, 40)[3])
assert abs(sum_trivial) < 1e-6
assert abs(abs(sum_chern) - 1 / (2 * np.pi)) < 1e-6


# ------------------------------ film optics ------------------------------
def film_amplitudes(eps, n_in, n_out, kd):
    n = np.sqrt(eps + 0j)
    c, s = np.cos(n * kd), np.sin(n * kd) / n
    den = (n_in + n_out) * c - 1j * (n_in * n_out + eps) * s
    num = (n_in - n_out) * c - 1j * (n_in * n_out - eps) * s
    return num / den, 2 * n_in / den


def circular_amplitudes(xx, xy, n_in, n_out, kd):
    rp, tp = film_amplitudes(xx + 1j * xy, n_in, n_out, kd)
    rm, tm = film_amplitudes(xx - 1j * xy, n_in, n_out, kd)
    return rp, rm, tp, tm


def rotation_ellipticity(plus, minus):
    phi = 0.5j * np.log(plus / minus)
    return phi.real, np.arctan(np.tanh(phi.imag))


def first_order_angles(xx, xy, n_in, n_out, kd):
    n = np.sqrt(xx + 0j)
    c, s = np.cos(n * kd), np.sin(n * kd) / n
    dc, ds = -kd * s / 2, (kd * c - s) / (2 * xx)
    total, product = n_in + n_out, n_in * n_out
    den = total * c - 1j * (product + xx) * s
    num = (n_in - n_out) * c - 1j * (product - xx) * s
    dden = total * dc - 1j * s - 1j * (product + xx) * ds
    dnum = (n_in - n_out) * dc + 1j * s - 1j * (product - xx) * ds
    return np.array([xy * (dden / den - dnum / num), xy * dden / den])


def maxwell_film(xx, xy, n_in, n_out, kd):
    """Reflected and transmitted Cartesian fields for x-polarized input."""
    eps = np.array([[xx, xy], [-xy, xx]])
    one, zero = np.eye(2), np.zeros((2, 2))
    prop = expm(1j * kd * np.block([[zero, one], [eps, zero]]))
    incoming = np.array([1, 0, n_in, 0], complex)
    unknown = np.hstack([prop @ np.vstack([one, -n_in * one]),
                         -np.vstack([one, n_out * one])])
    fields = np.linalg.solve(unknown, -prop @ incoming)
    return fields[:2], fields[2:]


def traced_ellipse(field):
    """Rotation and signed ellipticity read from the field over one period."""
    phase = np.exp(-2j * np.pi * np.arange(360) / 360)
    x, y = (field[0] * phase).real, (field[1] * phase).real
    vx, vy = (-1j * field[0] * phase).real, (-1j * field[1] * phase).real
    angle = 0.5 * np.arctan2(2 * np.mean(x * y), np.mean(x * x - y * y))
    major = np.mean((x * np.cos(angle) + y * np.sin(angle))**2)
    minor = np.mean((y * np.cos(angle) - x * np.sin(angle))**2)
    sense = np.sign(np.mean(x * vy - y * vx))
    return angle, sense * np.arctan(np.sqrt(minor / major))


# ------------------- example: rough, round parameters -------------------
hbar_c = const.hbar * const.c / const.e * 1e9                  # eV nm
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9        # eV nm
centre, split, eta = 1.90, 0.004, 0.050                        # eV
dipole_length, cell_volume, background = 0.030, 0.15, 6.0      # nm, nm^3
thickness, n_air, n_sub = 20.0, 1.0, 1.46                      # nm
temperature, curie, spin = 10.0, 60.0, 1.5                     # K, K
far_energy, imbalance_trial = 4.0, 0.05                        # eV
strength = 4 * np.pi * coulomb * dipole_length**2 / cell_volume


def example_tensor(photon, splitting=split, width=eta, imbalance=0.0):
    energies = np.array([centre - splitting / 2, centre + splitting / 2,
                         far_energy])
    plus = strength * np.array([1 + imbalance / 2, 0, 0])
    minus = strength * np.array([0, 1 - imbalance / 2, imbalance])
    return exciton_tensor(photon + 1j * width, energies, plus, minus,
                          background)


def example_angles(photon, **changes):
    xx, xy = example_tensor(photon, **changes)
    rp, rm, tp, tm = circular_amplitudes(xx, xy, n_air, n_sub,
                                         photon * thickness / hbar_c)
    return DEGREES * np.array([*rotation_ellipticity(rp, rm),
                               *rotation_ellipticity(tp, tm)])


kd = centre * thickness / hbar_c
eps_xx, eps_xy = example_tensor(centre)
z0 = centre + 1j * eta
xy_small_split = -2j * strength * split * centre * z0 / (centre**2 - z0**2)**2
assert abs(xy_small_split / eps_xy - 1) < 5e-3  # error of order (split/2eta)^2

for xx, xy, phase in ((eps_xx, eps_xy, kd), (5 + 1j, 0.8 + 0.5j, 0.7),
                      (7 + 0.3j, -0.3 + 0.9j, 1.9)):
    rp, rm, tp, tm = circular_amplitudes(xx, xy, n_air, n_sub, phase)
    for field, pair in zip(maxwell_film(xx, xy, n_air, n_sub, phase),
                           ((rp, rm), (tp, tm))):
        traced, derived = traced_ellipse(field), rotation_ellipticity(*pair)
        assert abs(np.sin(traced[0] - derived[0])) < 1e-8
        assert abs(traced[1] - derived[1]) < 1e-7

weak = 1e-4 * eps_xy
rp, rm, tp, tm = circular_amplitudes(eps_xx, weak, n_air, n_sub, kd)
weak_k, weak_f = first_order_angles(eps_xx, weak, n_air, n_sub, kd)
assert abs(0.5j * np.log(rp / rm) / weak_k - 1) < 1e-6
assert abs(0.5j * np.log(tp / tm) / weak_f - 1) < 1e-6


def thin_limit(phase):
    return np.array([2j * n_air * phase * eps_xy / (n_sub**2 - n_air**2),
                     -1j * phase * eps_xy / (n_air + n_sub)])


tiny = first_order_angles(eps_xx, eps_xy, n_air, n_sub, 1e-5)
for full, limit in zip(tiny, thin_limit(1e-5)):
    assert abs(full / limit - 1) < 1e-3  # next order is proportional to kd
n_film = np.sqrt(eps_xx)
bulk_kerr = eps_xy * n_air / (n_film * (n_air**2 - eps_xx))
thick = first_order_angles(eps_xx, eps_xy, n_air, n_sub, 50.0)[0]
assert abs(thick / bulk_kerr - 1) < 1e-8
matched = -1j * kd * eps_xy / (2 * n_film)
single_pass = -0.5 * kd * (np.sqrt(eps_xx + 1j * eps_xy)
                           - np.sqrt(eps_xx - 1j * eps_xy))
# A tiny index mismatch keeps the reflected amplitude away from zero.
film_matched = first_order_angles(eps_xx, eps_xy, n_film * (1 + 1e-9),
                                  n_film, kd)[1]
assert abs(film_matched / matched - 1) < 1e-6
assert abs(single_pass / matched - 1) < 1e-3  # cubic terms in eps_xy

# ---------------- sizes of effects left out of the model ----------------
rp, rm, tp, tm = circular_amplitudes(eps_xx, eps_xy, n_air, n_sub, kd)
bp, bm, up, um = circular_amplitudes(eps_xx, eps_xy, n_sub, n_air, kd)
back_power = ((n_sub - n_air) / (n_sub + n_air))**2
reflected, transmitted = rm * np.conj(rp), 0
for bounce in range(30):  # incoherent echoes inside a thick substrate
    inside = tm * np.conj(tp) * (back_power * bm * np.conj(bp))**bounce
    transmitted += inside
    reflected += back_power * inside * um * np.conj(up)
echo_kerr = DEGREES * 0.5 * np.angle(reflected)
echo_faraday = DEGREES * 0.5 * np.angle(transmitted)

exchange = 3 * curie / (6 * spin * (spin + 1))  # K, mean field, cubic lattice
q = 2 * np.pi * (np.arange(60) + 0.5) / 60
cosine = np.cos(q)
magnon = 2 * exchange * spin * (3 - cosine[:, None, None]
                                - cosine[None, :, None]
                                - cosine[None, None, :])
spin_loss = np.mean(1 / np.expm1(magnon / temperature)) / spin
confinement = ((const.hbar * np.pi / (thickness * 1e-9))**2
               / (2 * const.m_e) / const.e * 1e3)

main = example_angles(centre)
warm = example_angles(centre, splitting=split * (1 - spin_loss))
broad = example_angles(centre, width=2 * eta)
uneven = example_angles(centre, imbalance=imbalance_trial)
linear = DEGREES * first_order_angles(eps_xx, eps_xy, n_air, n_sub, kd)
power_r = (abs(rp)**2 + abs(rm)**2) / 2
power_t = n_sub / n_air * (abs(tp)**2 + abs(tm)**2) / 2
assert 0 < power_r + power_t < 1
kd1 = centre * 1.0 / hbar_c
one_nm = DEGREES * first_order_angles(eps_xx, eps_xy, n_air, n_sub, kd1)
one_nm_limit = DEGREES * thin_limit(kd1)
z_low = 1.2 + 1j * eta
low_full = example_tensor(1.2)[1]
low_resonant = -0.5j * strength * (1 / (centre - split / 2 - z_low)
                                   - 1 / (centre + split / 2 - z_low))


def show(label, value, digits=4):
    print(f"{label}: {value:.{digits}f}")


print("LATTICE TEST (energies in hopping units, lattice constant 1)")
show("smallest band gap", gaps.min())
show("lowest exciton energy", lattice_e.min())
show("chi_xx at 3.0+0.2i", chi_lattice[0, 0], 5)
show("chi_xy at 3.0+0.2i", chi_lattice[0, 1], 5)
print(f"strength imbalance, 12x12 mesh, interacting: {sum_interacting:.2e}")
print(f"same without interaction: {dipole_imbalance(dip):.2e}")
print(f"40x40 mesh, zero Chern number: {sum_trivial:.1e}")
show("40x40 mesh, Chern insulator", sum_chern, 6)
print("EXAMPLE INPUTS")
print(f"exciton centre, splitting, half width (eV): {centre}, {split}, {eta}")
print(f"dipole length (nm), cell volume (nm^3): {dipole_length}, {cell_volume}")
print(f"background eps, substrate index: {background}, {n_sub}")
print(f"film thickness (nm): {thickness}")
print(f"temperature, Curie temperature (K), spin: "
      f"{temperature}, {curie}, {spin}")
print("RESULTS AT THE EXCITON CENTRE")
show("strength of each exciton (eV)", strength)
show("phase thickness kd (rad)", kd)
show("eps_xx", eps_xx)
show("eps_xy", eps_xy, 5)
show("eps_xy, small-splitting formula", xy_small_split, 5)
show("r+", rp, 5)
show("r-", rm, 5)
show("t+", tp, 5)
show("t-", tm, 5)
print(f"reflected, transmitted power fraction: {power_r:.4f}, {power_t:.4f}")
print(f"Kerr rotation, ellipticity (deg): {main[0]:.4f}, {main[1]:.4f}")
print(f"Faraday rotation, ellipticity (deg): {main[2]:.4f}, {main[3]:.4f}")
print(f"Kerr, Faraday rotation (mrad): {main[0]/DEGREES*1e3:.3f}, "
      f"{main[2]/DEGREES*1e3:.3f}")
show("first-order complex Kerr angle (deg)", linear[0])
show("first-order complex Faraday angle (deg)", linear[1])
show("single pass without interfaces (deg)", DEGREES * single_pass)
show("bulk complex Kerr angle (deg)", DEGREES * bulk_kerr)
print(f"1 nm film Kerr, full | thin limit (deg): {one_nm[0]:.4f} | "
      f"{one_nm_limit[0]:.4f}")
print(f"1 nm film Faraday, full | thin limit (deg): {one_nm[1]:.5f} | "
      f"{one_nm_limit[1]:.5f}")
print(f"eps_xy at 1.2 eV, full | resonant only: {low_full:.3e} | "
      f"{low_resonant:.3e}")
print("SPECTRUM: eV; Kerr rot, ell; Faraday rot, ell (deg)")
for photon in (1.70, 1.80, 1.85, 1.90, 1.95, 2.00, 2.10):
    print(f"{photon:.2f}; " + ", ".join(f"{a:.4f}"
                                        for a in example_angles(photon)))
print("NEGLECTED EFFECTS: Kerr, Faraday rotation at centre (deg)")
print(f"with incoherent substrate echoes: {echo_kerr:.4f}, {echo_faraday:.4f}")
print(f"with spin-wave loss: {warm[0]:.4f}, {warm[2]:.4f}")
print(f"magnetization lost to spin waves (percent): {100*spin_loss:.1f}")
print(f"with doubled linewidth: {broad[0]:.4f}, {broad[2]:.4f}")
print(f"with {100*imbalance_trial:.0f} percent strength imbalance, balanced at "
      f"{far_energy} eV: {uneven[0]:.4f}, {uneven[2]:.4f}")
print(f"exciton confinement energy, free-electron mass (meV): "
      f"{confinement:.2f}")
print("verified")
```

It prints:

```
LATTICE TEST (energies in hopping units, lattice constant 1)
smallest band gap: 2.0000
lowest exciton energy: 1.9810
chi_xx at 3.0+0.2i: -0.00016+0.00648j
chi_xy at 3.0+0.2i: 0.00314+0.01183j
strength imbalance, 12x12 mesh, interacting: 5.60e-05
same without interaction: 5.60e-05
40x40 mesh, zero Chern number: 2.1e-13
40x40 mesh, Chern insulator: -0.159155
EXAMPLE INPUTS
exciton centre, splitting, half width (eV): 1.9, 0.004, 0.05
dipole length (nm), cell volume (nm^3): 0.03, 0.15
background eps, substrate index: 6.0, 1.46
film thickness (nm): 20.0
temperature, Curie temperature (K), spin: 10.0, 60.0, 1.5
RESULTS AT THE EXCITON CENTRE
strength of each exciton (eV): 0.1086
phase thickness kd (rad): 0.1926
eps_xx: 6.0286+2.1676j
eps_xy: 0.00000+0.08673j
eps_xy, small-splitting formula: 0.00000+0.08687j
r+: -0.37722+0.11597j
r-: -0.38202+0.12121j
t+: 0.58474+0.33455j
t-: 0.57970+0.33966j
reflected, transmitted power fraction: 0.1582, 0.6608
Kerr rotation, ellipticity (deg): -0.2571, -0.4428
Faraday rotation, ellipticity (deg): 0.2958, 0.0768
Kerr, Faraday rotation (mrad): -4.487, 5.162
first-order complex Kerr angle (deg): -0.2571-0.4428j
first-order complex Faraday angle (deg): 0.2958+0.0768j
single pass without interfaces (deg): 0.1862-0.0325j
bulk complex Kerr angle (deg): -0.1964-0.3000j
1 nm film Kerr, full | thin limit (deg): -0.0794-0.0085j | -0.0846+0.0000j
1 nm film Faraday, full | thin limit (deg): 0.01928+0.00033j | 0.01945-0.00000j
eps_xy at 1.2 eV, full | resonant only: 6.340e-05-4.138e-04j | 6.267e-05-4.364e-04j
SPECTRUM: eV; Kerr rot, ell; Faraday rot, ell (deg)
1.70; -0.0113, 0.0365, -0.0126, -0.0133
1.80; -0.0821, 0.0841, -0.0185, -0.0606
1.85; -0.2533, 0.0548, 0.0523, -0.1455
1.90; -0.2571, -0.4428, 0.2958, 0.0768
1.95; 0.3149, -0.1973, -0.0377, 0.1678
2.00; 0.1585, 0.0433, -0.0572, 0.0451
2.10; 0.0308, 0.0364, -0.0221, 0.0041
NEGLECTED EFFECTS: Kerr, Faraday rotation at centre (deg)
with incoherent substrate echoes: -0.1821, 0.2967
with spin-wave loss: -0.2489, 0.2864
magnetization lost to spin waves (percent): 3.2
with doubled linewidth: -0.0552, 0.0783
with 5 percent strength imbalance, balanced at 4.0 eV: -0.5382, 0.3490
exciton confinement energy, free-electron mass (meV): 0.94
verified
```
